**Reflection from a one-port cavity with a weakly driven emitter**

The program tests the resonant amplitude $r=1-2\eta/(1+C)$, which tends to $(C-1)/(C+1)$ when the port dominates the cavity loss. Here $\eta=\kappa_e/\kappa$ is the port's share of the cavity decay rate $\kappa$, and $C=4g^2/[\kappa(\gamma+2\gamma_\phi)]$ is the cooperativity for coupling $g$, emitter decay rate $\gamma$ and pure dephasing rate $\gamma_\phi$. A one-photon wavepacket on a lossless chain, with a second chain as the emitter's loss channel, is asserted to reproduce the amplitude and the scattered fraction within 0.02 for four values of $C$. The steady state of the full master equation is asserted to agree with the detuned and dephased amplitude, the sign-change threshold $C=2\eta-1$ and the energy budget. For the caesium example the output shows $C=15.7$, with $r=-0.818$ for the empty cavity and $+0.891$ with the atom coupled. The program also estimates saturation, thermal motion, light shift, cavity drift, imperfect polarisation and the other hyperfine ground state, and asserts that none of them, taken alone, removes the sign contrast. The 2 MHz light shift gives the largest of these changes in the complex amplitude $r$, 0.078, which is almost entirely a change of phase.

## Numerical check

```python
"""
Result under test: a weak resonant probe reflected from a one-port cavity that
holds a two-level emitter has the coherent amplitude
    r = 1 - 2*eta/(1 + C),   eta = ke/(ke + ki),
    C = 4 g^2 / ((ke + ki) * (gamma + 2*dephasing)),
which tends to (C - 1)/(C + 1) when the port dominates the loss (eta -> 1).
ke: cavity energy decay rate into the port; ki: intrinsic cavity loss rate;
g: emitter-cavity coupling; gamma: emitter population decay rate;
dephasing: pure decay rate of the emitter coherence.
Detunings are probe frequency minus resonance frequency.
Phase reference: r = +1 far from resonance. Rates are in rad/ns.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import expm_multiply

TWO_PI = 2 * np.pi


def r_formula(g, ke, ki, gamma, dephasing=0.0, d_cav=0.0, d_em=0.0):
    """Derived weak-drive reflection amplitude."""
    emitter = g**2 / (gamma / 2 + dephasing - 1j * d_em)
    return 1 - ke / ((ke + ki) / 2 - 1j * d_cav + emitter)


def master_equation(g, ke, ki, gamma, flux, dephasing=0.0, d_cav=0.0,
                    d_em=0.0, levels=4):
    """Steady state of the full nonlinear driven system."""
    a = np.kron(np.diag(np.sqrt(np.arange(1, levels)), 1), np.eye(2))
    lower = np.kron(np.eye(levels), np.array([[0.0, 1.0], [0.0, 0.0]]))
    ad, raise_ = a.T, lower.T
    s = np.sqrt(flux)
    ham = (-d_cav * ad @ a - d_em * raise_ @ lower
           + g * (ad @ lower + a @ raise_)
           - 1j * np.sqrt(ke) * s * (ad - a))
    dim = 2 * levels
    one = np.eye(dim)
    liou = -1j * (np.kron(ham, one) - np.kron(one, ham.T))
    jumps = [np.sqrt(ke + ki) * a, np.sqrt(gamma) * lower,
             np.sqrt(2 * dephasing) * raise_ @ lower]
    for jump in jumps:
        jj = jump.conj().T @ jump
        liou = liou + (np.kron(jump, jump.conj())
                       - 0.5 * np.kron(jj, one) - 0.5 * np.kron(one, jj.T))
    liou[0, :] = one.reshape(-1)          # replaces one row by unit trace
    rhs = np.zeros(dim * dim, dtype=complex)
    rhs[0] = 1.0
    rho = np.linalg.solve(liou, rhs).reshape(dim, dim)
    mean_a = np.trace(a @ rho)
    photons = np.trace(ad @ a @ rho).real
    excited = np.trace(raise_ @ lower @ rho).real
    return {"r": 1 + np.sqrt(ke) * mean_a / s, "photons": photons,
            "excited": excited,
            "incoherent": ke * (photons - abs(mean_a)**2) / flux}


def angle_deg(z):
    return np.degrees(np.angle(z))


# ---- Test 1: Hermitian scattering of a one-photon wavepacket ---------------
# Waveguide chain - cavity - emitter - loss chain, hopping 1 in both chains.
# An end link v to a chain gives the decay rate 2 v^2 at the band centre.
guide, drain, width = 1000, 1000, 100.0
rate = 0.4
link = np.sqrt(rate / 2)
site = np.arange(guide)
packet = np.zeros(guide + 2 + drain, dtype=complex)
packet[:guide] = np.exp(-(site - guide / 2)**2 / (4 * width**2)
                        + 1j * np.pi / 2 * site)
packet /= np.linalg.norm(packet)


def evolve(port_link, coupling):
    off = np.concatenate([-np.ones(guide - 1), [port_link, coupling, link],
                          -np.ones(drain - 1)])
    ham = diags([off, off], [-1, 1], format="csr", dtype=complex)
    return expm_multiply(-1j * (guide / 2) * ham, packet)


mirror = evolve(0.0, 0.0)                 # closed port: reference r = +1
chain_rows = []
for coop in (0.0, 0.5, 1.0, 3.0):
    final = evolve(link, np.sqrt(coop * rate * rate / 4))
    r_chain = np.vdot(mirror, final)
    lost = np.sum(abs(final[guide + 1:])**2)
    # tolerance: finite bandwidth of the packet, second order, below 0.01
    assert abs(r_chain - (coop - 1) / (coop + 1)) < 0.02
    assert abs(lost - 4 * coop / (1 + coop)**2) < 0.02
    chain_rows.append((coop, r_chain.real, (coop - 1) / (coop + 1), lost))

# ---- Test 2: master equation against the general amplitude -----------------
tiny = 1e-6
for args in [(0.3, 1.0, 0.0, 0.5, 0.0, 0.0, 0.0),
             (0.6, 1.0, 0.2, 0.5, 0.1, 0.3, -0.2),
             (0.2, 0.7, 0.4, 0.3, 0.2, -0.1, 0.25)]:
    g_, ke_, ki_, gam_, deph_, dc_, de_ = args
    full = master_equation(g_, ke_, ki_, gam_, tiny, deph_, dc_, de_)["r"]
    assert abs(full - r_formula(*args)) < 1e-4

# ---- Test 3: where the sign changes, with and without intrinsic loss -------
def threshold(ke, ki, gamma):
    def real_r(coop):
        g = np.sqrt(coop * (ke + ki) * gamma / 4)
        return master_equation(g, ke, ki, gamma, tiny)["r"].real
    return brentq(real_r, 0.01, 5.0, xtol=1e-8)


threshold_ideal = threshold(1.0, 0.0, 0.5)
assert abs(threshold_ideal - 1) < 1e-3
# an undercoupled cavity is already positive when empty: no flip
assert master_equation(0.0, 0.4, 0.6, 0.5, tiny)["r"].real > 0

# ---- Test 4: energy budget -------------------------------------------------
ke_, ki_, gam_, coop_, flux_ = 0.8, 0.2, 0.5, 2.0, 5e-5
state = master_equation(np.sqrt(coop_ * gam_ / 4), ke_, ki_, gam_, flux_)
eta_ = ke_ / (ke_ + ki_)
assert abs(gam_ * state["excited"] / flux_
           - 4 * eta_ * coop_ / (1 + coop_)**2) < 5e-3
assert abs(ki_ * state["photons"] / flux_
           - 4 * eta_ * (1 - eta_) / (1 + coop_)**2) < 5e-3

# ---- Worked example: caesium atom at a silicon-nitride cavity --------------
# Rough typical inputs; frequencies are rates divided by 2 pi, in GHz.
wavelength_nm = 852.0
g_GHz, ke_GHz, ki_GHz, gamma_GHz = 0.30, 4.0, 0.40, 0.0052
power_pW = 0.1
g, ke, ki, gamma = (TWO_PI * x for x in (g_GHz, ke_GHz, ki_GHz, gamma_GHz))
kappa = ke + ki
eta = ke / kappa
C = 4 * g**2 / (kappa * gamma)
optical_GHz = const.c / (wavelength_nm * 1e-9) / 1e9
flux = power_pW * 1e-12 / (const.h * optical_GHz * 1e9) * 1e-9   # per ns

r_empty = r_formula(0.0, ke, ki, gamma).real
r_atom = r_formula(g, ke, ki, gamma).real
threshold_real = threshold(ke, ki, gamma)
assert abs(threshold_real - (2 * eta - 1)) < 1e-3
assert abs(r_atom - (1 - 2 * eta / (1 + C))) < 1e-12
scatter = 4 * eta * C / (1 + C)**2
intrinsic = 4 * eta * (1 - eta) / (1 + C)**2
assert abs(r_atom**2 + scatter + intrinsic - 1) < 1e-12

# Linewidth broadening by pure dephasing at which the flip disappears
broadening = C / (2 * eta - 1)
deph_crit = gamma * (broadening - 1) / 2
for factor, sign in ((0.8, 1), (1.2, -1)):
    r_deph = master_equation(g, ke, ki, gamma, 1e-6,
                             dephasing=factor * deph_crit)["r"].real
    assert sign * r_deph > 0

# Saturation at the chosen power
driven = master_equation(g, ke, ki, gamma, flux)
larger_basis = master_equation(g, ke, ki, gamma, flux, levels=6)
assert abs(driven["r"] - larger_basis["r"]) < 1e-6
excited_linear = scatter * flux / gamma
assert abs(driven["excited"] / excited_linear - 1) < 0.1

# Thermal motion: coupling varies as exp(-q z) cos(k x) about the trap centre
temp_uK, trap_kHz, mode_index = 20.0, 300.0, 1.6
mass = 133 * const.atomic_mass
trap_w = TWO_PI * trap_kHz * 1e3
spread_nm = 1e9 * np.sqrt(const.hbar / (2 * mass * trap_w) / np.tanh(
    const.hbar * trap_w / (2 * const.k * temp_uK * 1e-6)))
k0 = TWO_PI / wavelength_nm
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
zz, xx = np.meshgrid(nodes * spread_nm, nodes * spread_nm, indexing="ij")
profile = (np.exp(-k0 * np.sqrt(mode_index**2 - 1) * zz)
           * np.cos(k0 * mode_index * xx))
r_motion = np.sum(np.outer(weights, weights)
                  * r_formula(g * profile, ke, ki, gamma)).real

# Residual light shift of the atomic line
shift_MHz = 2.0
r_shift = r_formula(g, ke, ki, gamma, d_em=-TWO_PI * shift_MHz * 1e-3)

# Temperature drift of the cavity (index 2.0, rough thermo-optic slope)
drift_K, nitride_index, index_slope = 0.01, 2.0, 2.5e-5
drift_GHz = optical_GHz * index_slope / nitride_index * drift_K
r_empty_drift = r_formula(0.0, ke, ki, gamma, d_cav=TWO_PI * drift_GHz)
r_atom_drift = r_formula(g, ke, ki, gamma, d_cav=TWO_PI * drift_GHz)

# Imperfect polarisation: part of g^2 goes to the next excited level below
diverted, next_level_GHz = 0.10, 0.25
g1, g2 = g * np.sqrt(1 - diverted), g * np.sqrt(diverted)
matrix = np.array([[kappa / 2, 1j * g1, 1j * g2],
                   [1j * g1, gamma / 2, 0],
                   [1j * g2, 0, gamma / 2 - 1j * TWO_PI * next_level_GHz]])
field = np.linalg.solve(matrix, np.array([-np.sqrt(ke), 0, 0]))[0]
r_polar = 1 + np.sqrt(ke) * field

# Atom in the other ground state: nearest line only, with coupling g (estimate)
ground_split_GHz, excited_span_GHz = 9.19, 0.60
other_GHz = ground_split_GHz - excited_span_GHz
r_other = r_formula(g, ke, ki, gamma, d_em=-TWO_PI * other_GHz)

# The sign contrast must survive every neglected effect
for value in (driven["r"], r_motion, r_shift, r_atom_drift, r_polar):
    assert np.real(value) > 0
for value in (r_empty, r_empty_drift, r_other):
    assert np.real(value) < 0

effects = {"saturation": abs(driven["r"] - r_atom),
           "thermal motion": abs(r_motion - r_atom),
           "light shift": abs(r_shift - r_atom),
           "cavity drift, atom coupled": abs(r_atom_drift - r_atom),
           "polarisation": abs(r_polar - r_atom),
           "cavity drift, empty": abs(r_empty_drift - r_empty),
           "other ground state": abs(r_other - r_empty)}

print("Wavepacket test, no intrinsic cavity loss (dimensionless)")
for coop, r_num, r_law, lost in chain_rows:
    print(f" C={coop:.1f}: r packet {r_num:+.3f}, r formula {r_law:+.3f},"
          f" scattered {lost:.3f}")
print(f"Sign-change C, no intrinsic loss: {threshold_ideal:.4f}")
print("Example inputs (rough typical values)")
print(f" wavelength: {wavelength_nm:.0f} nm")
print(f" g/2pi: {g_GHz:.2f} GHz")
print(f" port decay ke/2pi: {ke_GHz:.2f} GHz")
print(f" intrinsic loss ki/2pi: {ki_GHz:.2f} GHz")
print(f" atomic decay gamma/2pi: {gamma_GHz * 1e3:.1f} MHz")
print(f" probe power: {power_pW:.1f} pW")
print("Example results")
print(f" total cavity decay kappa/2pi: {kappa / TWO_PI:.2f} GHz")
print(f" port fraction eta: {eta:.4f}")
print(f" cooperativity C: {C:.2f}")
print(f" r, empty cavity: {r_empty:+.4f}")
print(f" r, atom coupled: {r_atom:+.4f}")
print(f" r, ideal limit (C-1)/(C+1): {(C - 1) / (C + 1):+.4f}")
print(f" sign-change C from master equation: {threshold_real:.4f}")
print(f" reflected power fraction, empty: {r_empty**2:.4f}")
print(f" reflected power fraction, atom: {r_atom**2:.4f}")
print(f" scattered by atom, fraction: {scatter:.4f}")
print(f" intrinsic cavity loss, fraction: {intrinsic:.5f}")
print(f" linewidth factor that removes the flip: {broadening:.1f}")
print("Neglected effects")
print(f" photon flux: {flux * 1e3:.3f} per us")
print(f" excited population, linear: {excited_linear:.5f}")
print(f" excited population, full: {driven['excited']:.5f}")
print(f" r at this power: {driven['r'].real:+.4f}")
print(f" incoherent output / input: {driven['incoherent']:.4f}")
print(f" trap: {temp_uK:.0f} uK, {trap_kHz:.0f} kHz;"
      f" mode index {mode_index:.1f}")
print(f" rms position spread: {spread_nm:.1f} nm")
print(f" r averaged over motion: {r_motion:+.4f}")
print(f" light shift {shift_MHz:.1f} MHz: phase of r"
      f" {angle_deg(r_shift):+.2f} deg")
print(f" cavity drift for {drift_K:.2f} K: {drift_GHz * 1e3:.1f} MHz")
print(f" phase error, empty, after drift:"
      f" {angle_deg(r_empty_drift / r_empty):+.2f} deg")
print(f" phase error, atom, after drift:"
      f" {angle_deg(r_atom_drift / r_atom):+.3f} deg")
print(f" {100 * diverted:.0f}% of g^2 diverted by {next_level_GHz:.2f} GHz:"
      f" |r| {abs(r_polar):.4f}")
print(f" other ground state, detuning: {other_GHz:.2f} GHz")
print(f" its phase error from empty:"
      f" {angle_deg(r_other / r_empty):+.2f} deg")
print("Size of each change in r (dimensionless)")
for name, size in effects.items():
    print(f" {name}: {size:.4f}")
print("verified")
```

Running it gives:

```
Wavepacket test, no intrinsic cavity loss (dimensionless)
 C=0.0: r packet -0.996, r formula -1.000, scattered 0.000
 C=0.5: r packet -0.334, r formula -0.333, scattered 0.888
 C=1.0: r packet -0.001, r formula +0.000, scattered 1.000
 C=3.0: r packet +0.500, r formula +0.500, scattered 0.750
Sign-change C, no intrinsic loss: 1.0000
Example inputs (rough typical values)
 wavelength: 852 nm
 g/2pi: 0.30 GHz
 port decay ke/2pi: 4.00 GHz
 intrinsic loss ki/2pi: 0.40 GHz
 atomic decay gamma/2pi: 5.2 MHz
 probe power: 0.1 pW
Example results
 total cavity decay kappa/2pi: 4.40 GHz
 port fraction eta: 0.9091
 cooperativity C: 15.73
 r, empty cavity: -0.8182
 r, atom coupled: +0.8913
 r, ideal limit (C-1)/(C+1): +0.8805
 sign-change C from master equation: 0.8183
 reflected power fraction, empty: 0.6694
 reflected power fraction, atom: 0.7945
 scattered by atom, fraction: 0.2043
 intrinsic cavity loss, fraction: 0.00118
 linewidth factor that removes the flip: 19.2
Neglected effects
 photon flux: 0.429 per us
 excited population, linear: 0.00268
 excited population, full: 0.00267
 r at this power: +0.8824
 incoherent output / input: 0.0152
 trap: 20 uK, 300 kHz; mode index 1.6
 rms position spread: 19.2 nm
 r averaged over motion: +0.8797
 light shift 2.0 MHz: phase of r -5.05 deg
 cavity drift for 0.01 K: 44.0 MHz
 phase error, empty, after drift: +2.55 deg
 phase error, atom, after drift: -0.008 deg
 10% of g^2 diverted by 0.25 GHz: |r| 0.8801
 other ground state, detuning: 8.59 GHz
 its phase error from empty: +0.61 deg
Size of each change in r (dimensionless)
 saturation: 0.0090
 thermal motion: 0.0117
 light shift: 0.0785
 cavity drift, atom coupled: 0.0001
 polarisation: 0.0113
 cavity drift, empty: 0.0363
 other ground state: 0.0087
verified
```
